**Lévy flights between two baths: steady profile and heat flux**

For symmetric Lévy flights of index $\mu$ on $-1<x<1$, with temperature 0 on the left and 1 on the right, the program tests the slope $u'=(1-x^2)^{\mu/2-1}/B(1/2,\mu/2)$ and, for $\mu>1$, the flux $\Gamma(\mu-1)/B(1/2,\mu/2)$. Here $u$ is the scaled temperature and $B$ the beta function; half-length, fractional diffusion coefficient and heat capacity per length are one. It asserts that the jump generator, integrated numerically from its definition, vanishes on this profile for $\mu=0.8$, 1.0 and 1.5; the largest residual is $7.7\times10^{-11}$. A linear profile, used as a control, gives $-0.119$ at $x=0.5$ for $\mu=1.5$. The program also solves a discrete chain with power-law jumps and asserts that its profile and slope agree with the formulas, and that the profile error falls when the number of sites is doubled. For $\mu=1.5$ the flux counted jump by jump on 799 sites is 0.73978, against 0.73967 from the formula. Further chains show how a longest jump and partly refusing contacts change the profile.

## Program and output

```python
"""
Result under test: symmetric Levy flights of index mu (0 < mu < 2) on (-1, 1),
with temperature 0 for x <= -1 and 1 for x >= 1, have the steady profile u with
    u'(x) = (1 - x^2)^(mu/2 - 1) / B(1/2, mu/2),
and for mu > 1 the heat flux magnitude Gamma(mu-1) / B(1/2, mu/2).
Symbols: C = jump-rate constant, the rate density being C |x-y|^(-1-mu);
p = exponent of (1 - x^2) in the slope; B = beta function.
Units: half-length 1, bath difference 1, fractional diffusion coefficient 1,
heat capacity per length 1.
The chain is a lattice walk whose jump rates have the same power-law tail.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.special import beta, betainc, gamma

# Derivatives of (1 - x^2)^p, used only for the smallest jumps in quadrature
xs, ps = sp.symbols("x p")
slope_shape = [sp.lambdify((xs, ps), sp.diff((1 - xs**2)**ps, xs, n))
               for n in range(5)]


def jump_constant(mu):
    return gamma(1 + mu) * np.sin(np.pi * mu / 2) / np.pi


def profile(y, p):
    """Profile from 0 to 1 whose slope is proportional to (1-y^2)^p."""
    return betainc(p + 1, p + 1, np.clip((1 + y) / 2, 0, 1))


def generator(f, f2, f4, mu, x):
    """Levy generator on f at x; f2, f4 = second and fourth derivatives."""
    d = 0.01
    total = f2 * d**(2 - mu) / (2 - mu) + f4 * d**(4 - mu) / (12 * (4 - mu))

    def integrand(z):
        return (f(x + z) + f(x - z) - 2 * f(x)) * z**(-1 - mu)

    near, far = 1 - abs(x), 1 + abs(x)
    for lo, hi in ((d, near), (near, far)):
        total += quad(integrand, lo, hi, limit=200, epsabs=1e-9, epsrel=1e-9)[0]
    total += (f(2.0) + f(-2.0) - 2 * f(x)) * far**(-mu) / mu
    return jump_constant(mu) * total


def profile_residual(p, mu, x):
    norm = beta(0.5, p + 1)
    return generator(lambda y: profile(y, p), slope_shape[1](x, p) / norm,
                     slope_shape[3](x, p) / norm, mu, x)


def chain_rates(mu, count):
    """Jump rates over 1..count sites for lattice symbol (2-2cos k)^(mu/2)."""
    m = np.arange(1, count)
    first = gamma(mu + 1) / (gamma(mu / 2) * gamma(mu / 2 + 2))
    ratios = (m - mu / 2) / (m + 1 + mu / 2)
    return first * np.concatenate(([1.0], np.cumprod(ratios)))


def solve_chain(mu, sites, refuse=0.0, longest=None):
    """Steady chain profile; refuse = chance that a jump into a bath fails,
    longest = greatest allowed jump in sites."""
    w = chain_rates(mu, sites)
    one_side = gamma(mu + 1) / gamma(mu / 2 + 1)**2 / 2
    if longest is not None:
        w = np.where(np.arange(1, sites + 1) <= longest, w, 0.0)
        one_side = w.sum()
    exit_left = one_side - np.concatenate(([0.0], np.cumsum(w)[:-1]))
    exit_right = exit_left[::-1]
    hop = toeplitz(np.concatenate(([0.0], w[:-1])))
    loss = hop.sum(axis=1) + (1 - refuse) * (exit_left + exit_right)
    u = np.linalg.solve(np.diag(loss) - hop, (1 - refuse) * exit_right)
    return u, hop, exit_left, exit_right


def bath_to_bath(mu, sites, count=1000000):
    """Sum of rates of all jumps that leap over the whole chain."""
    w = chain_rates(mu, count)
    m = np.arange(sites + 1, count + 1)
    end = count + 0.5
    tail = end**(1 - mu) / (mu - 1) - sites * end**(-mu) / mu
    return np.sum((m - sites) * w[sites:]) + jump_constant(mu) * tail


def chain_flux(solution, leap, b):
    """Energy crossing the bond after site b, by counting every jump."""
    u, hop, exit_left, exit_right = solution
    inner = np.sum(hop[b:, :b] * (u[b:, None] - u[None, :b]))
    return (inner + np.sum(u[b:] * exit_left[b:])
            + np.sum((1 - u[:b]) * exit_right[:b]) + leap)


# Plane-wave factor of the generator, and the steady condition by quadrature
indices = (0.8, 1.0, 1.5)
worst_symbol = worst_residual = worst_potential = 0.0
for mu in indices:
    small = quad(lambda z: 0.5 * np.sinc(z / (2 * np.pi))**2, 0, 1,
                 weight="alg", wvar=(1 - mu, 0))[0]
    wave = quad(lambda z: z**(-1 - mu), 1, np.inf, weight="cos", wvar=1)[0]
    symbol = 2 * jump_constant(mu) * (small + 1 / mu - wave)
    worst_symbol = max(worst_symbol, abs(symbol - 1))
    p = mu / 2 - 1
    for x in (0.3, -0.6):
        worst_residual = max(worst_residual, abs(profile_residual(p, mu, x)))
        left = quad(lambda y: (1 - y)**p, -1, x, weight="alg",
                    wvar=(p, 1 - mu))[0]
        right = quad(lambda y: (1 + y)**p, x, 1, weight="alg",
                     wvar=(1 - mu, p))[0]
        expected = np.pi / np.sin(np.pi * mu / 2)
        worst_potential = max(worst_potential, abs(left + right - expected))
assert worst_symbol < 1e-6
assert worst_residual < 1e-6
assert worst_potential < 1e-7

# A linear profile must fail; an unbounded zero-exterior solution must pass
mu = 1.5
p = mu / 2 - 1
linear_residual = profile_residual(0.0, mu, 0.5)
assert abs(linear_residual) > 0.01


def unbounded(y):
    return (1 - y * y)**p if abs(y) < 1 else 0.0


unbounded_residual = generator(unbounded, slope_shape[2](0.3, p),
                               slope_shape[4](0.3, p), mu, 0.3)
assert abs(unbounded_residual) < 1e-5

# Chain solved at two sizes: the lattice error must fall with the spacing
chain_errors = {}
slope_errors = {}
solutions = {}
for index in indices:
    q = index / 2 - 1
    for sites in (399, 799):
        h = 2 / (sites + 1)
        grid = -1 + h * np.arange(1, sites + 1)
        solution = solve_chain(index, sites)
        solutions[index, sites] = solution
        u = solution[0]
        core = np.abs(grid) < 0.9001
        chain_errors[index, sites] = np.max(np.abs(u - profile(grid, q))[core])
        numeric = np.gradient(u, h)[core]
        formula = (1 - grid[core]**2)**q / beta(0.5, q + 1)
        slope_errors[index, sites] = np.max(np.abs(numeric / formula - 1))
    assert chain_errors[index, 799] < 2e-3
    assert chain_errors[index, 799] < 0.6 * chain_errors[index, 399]
    assert slope_errors[index, 799] < 0.02

# Flux: every jump counted on the chain against the closed formula
flux = gamma(mu - 1) / beta(0.5, mu / 2)
leap_share = jump_constant(mu) * 2**(1 - mu) / (mu * (mu - 1)) / flux
leaps = {n: bath_to_bath(mu, n) for n in (399, 799)}
raw = {n: chain_flux(solutions[mu, n], leaps[n], n // 2) for n in (399, 799)}
raw_edge = chain_flux(solutions[mu, 799], leaps[799], 40)
spacing = 2 / 800
flux_chain = raw[799] * spacing**(1 - mu)
share_chain = leaps[799] / raw[799]
size_ratio = raw[799] / raw[399]
assert abs(raw_edge / raw[799] - 1) < 1e-8
assert abs(flux_chain / flux - 1) < 2e-3
assert abs(share_chain - leap_share) < 2e-3
assert abs(size_ratio - 2**(1 - mu)) < 2e-3

# Effects left out of the ideal model
u_ideal = solutions[mu, 799][0]
u_cut = solve_chain(mu, 799, longest=400)[0]
u_refuse = solve_chain(mu, 799, refuse=0.5)[0]


def edge_exponent(u):
    return np.log(u[39] / u[9]) / np.log(4)


edge_ideal, edge_refuse = edge_exponent(u_ideal), edge_exponent(u_refuse)
assert abs(edge_ideal - mu / 2) < 0.02
assert edge_refuse < edge_ideal - 0.03

print("Units: half-length, bath difference, diffusion coefficient = 1")
print(f"index mu (no unit): {mu:.2f}")
print(f"slope exponent mu/2-1 (no unit): {p:.3f}")
print(f"jump constant C (model units): {jump_constant(mu):.5f}")
print(f"B(1/2, mu/2) (no unit): {beta(0.5, mu / 2):.5f}")
for x in (0.0, 0.5, 0.9):
    slope = (1 - x * x)**p / beta(0.5, mu / 2)
    site = int(round((x + 1) / spacing)) - 1
    print(f"x = {x:.1f} half-lengths: slope {slope:.5f} (difference/half-length)")
    print(f"  u formula {profile(x, p):.5f}, chain {u_ideal[site]:.5f}, "
          f"linear {(1 + x) / 2:.5f} (bath difference)")
print(f"flux, formula (model units): {flux:.5f}")
print(f"flux, chain of 799 sites (model units): {flux_chain:.5f}")
print(f"bath-to-bath share of flux, formula: {100 * leap_share:.2f} %")
print(f"bath-to-bath share of flux, chain: {100 * share_chain:.2f} %")
print(f"flux ratio on doubling length, formula: {2**(1 - mu):.5f}")
print(f"flux ratio on doubling length, chain: {size_ratio:.5f}")
print(f"apparent conductivity ratio on doubling, formula: {2**(2 - mu):.5f}")
print("Checks (no unit unless stated)")
print(f"largest error of plane-wave factor: {worst_symbol:.1e}")
print(f"largest generator residual, mu = 0.8, 1.0, 1.5: {worst_residual:.1e}")
print(f"largest error of potential integral: {worst_potential:.1e}")
print(f"generator on linear profile at x = 0.5: {linear_residual:.5f}")
print(f"generator on unbounded solution at x = 0.3: {unbounded_residual:.1e}")
for index in indices:
    print(f"mu = {index:.1f}: chain profile error, |x| <= 0.9: "
          f"{chain_errors[index, 399]:.2e} (399 sites), "
          f"{chain_errors[index, 799]:.2e} (799 sites)")
    print(f"  largest relative slope error, 799 sites: "
          f"{100 * slope_errors[index, 799]:.3f} %")
print("Effects left out, chain of 799 sites, mu = 1.5")
print(f"shortest jump (half-lengths): {spacing:.4f}")
print(f"u(0.5), longest jump = half-length: {u_cut[599]:.5f} (bath difference)")
print(f"u(0.5), half of exits refused: {u_refuse[599]:.5f} (bath difference)")
print(f"edge exponent of u, all exits absorbed: {edge_ideal:.4f}")
print(f"edge exponent of u, half of exits refused: {edge_refuse:.4f}")
print("all good")
```

Running it gives:

```
Units: half-length, bath difference, diffusion coefficient = 1
index mu (no unit): 1.50
slope exponent mu/2-1 (no unit): -0.250
jump constant C (model units): 0.29921
B(1/2, mu/2) (no unit): 2.39628
x = 0.0 half-lengths: slope 0.41731 (difference/half-length)
  u formula 0.50000, chain 0.50000, linear 0.50000 (bath difference)
x = 0.5 half-lengths: slope 0.44843 (difference/half-length)
  u formula 0.71348, chain 0.71355, linear 0.75000 (bath difference)
x = 0.9 half-lengths: slope 0.63208 (difference/half-length)
  u formula 0.91634, chain 0.91652, linear 0.95000 (bath difference)
flux, formula (model units): 0.73967
flux, chain of 799 sites (model units): 0.73978
bath-to-bath share of flux, formula: 38.14 %
bath-to-bath share of flux, chain: 38.16 %
flux ratio on doubling length, formula: 0.70711
flux ratio on doubling length, chain: 0.70700
apparent conductivity ratio on doubling, formula: 1.41421
Checks (no unit unless stated)
largest error of plane-wave factor: 2.8e-11
largest generator residual, mu = 0.8, 1.0, 1.5: 7.7e-11
largest error of potential integral: 8.9e-16
generator on linear profile at x = 0.5: -0.11923
generator on unbounded solution at x = 0.3: -7.4e-11
mu = 0.8: chain profile error, |x| <= 0.9: 9.93e-04 (399 sites), 4.97e-04 (799 sites)
  largest relative slope error, 799 sites: 0.468 %
mu = 1.0: chain profile error, |x| <= 0.9: 8.19e-04 (399 sites), 4.10e-04 (799 sites)
  largest relative slope error, 799 sites: 0.335 %
mu = 1.5: chain profile error, |x| <= 0.9: 3.53e-04 (399 sites), 1.77e-04 (799 sites)
  largest relative slope error, 799 sites: 0.100 %
Effects left out, chain of 799 sites, mu = 1.5
shortest jump (half-lengths): 0.0025
u(0.5), longest jump = half-length: 0.73215 (bath difference)
u(0.5), half of exits refused: 0.69449 (bath difference)
edge exponent of u, all exits absorbed: 0.7580
edge exponent of u, half of exits refused: 0.6154
all good
```
